# Twisted boundary conditions as a momentum shift of periodic wave functions: a program that tests the result

```python
"""Result under test: a wave function Psi with twisted boundary conditions,
Psi(.., r_i + L_a, ..) = exp(i theta_a) Psi, equals exp(i k.sum r_i) Phi with Phi
periodic, k.L_a = theta_a, and Phi obeys [sum (p_i + k)^2/2 + V] Phi = E Phi.
Also tested: the local-energy terms and the phases due to folding electrons.

Ring model: two same-spin electrons, circumference L, G = 2 pi/L,
V = -v_ext (cos G x1 + cos G x2) + w_int cos G(x1 - x2).
Trial: det[exp(i k x), exp(i (k-G) x)] * exp(J), J periodic with parameters a, b.
Lengths in angstrom, energies in eV; HB = hbar^2/m in eV angstrom^2.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.sparse import diags, identity, kron as skron, csr_matrix
from scipy.sparse.linalg import eigsh

HARTREE = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10
HB = HARTREE * BOHR**2
L, v_ext, w_int, a, b = 4.0, 3.0, 1.0, 0.2, -0.05
G = 2 * np.pi / L
theta = np.pi / 2
k = theta / L
rng = np.random.default_rng(7)


def potential(x1, x2):
    return (-v_ext * (np.cos(G * x1) + np.cos(G * x2))
            + w_int * np.cos(G * (x1 - x2)))


def psi(x1, x2, th, one_body=a, two_body=b):
    """Twisted trial function, written directly with twisted orbitals."""
    q0, q1 = th / L, th / L - G
    det = (np.exp(1j * (q0 * x1 + q1 * x2))
           - np.exp(1j * (q1 * x1 + q0 * x2)))
    jas = (one_body * (np.cos(G * x1) + np.cos(G * x2))
           + two_body * np.cos(G * (x1 - x2)))
    return det * np.exp(jas)


def log_amplitude_derivatives(x1, x2):
    """First and second derivatives of u = ln|Phi| for each electron."""
    d = x1 - x2
    cot = 0.5 * G / np.tan(G * d / 2)
    pair = b * G * np.sin(G * d)
    first = (cot - a * G * np.sin(G * x1) - pair,
             -cot - a * G * np.sin(G * x2) + pair)
    common = -0.25 * G**2 / np.sin(G * d / 2)**2 - b * G**2 * np.cos(G * d)
    second = (common - a * G**2 * np.cos(G * x1),
              common - a * G**2 * np.cos(G * x2))
    return first, second


def gauge_terms(x1, x2, th):
    """Three kinetic pieces of the local energy in the periodic gauge."""
    kk = th / L
    first, second = log_amplitude_derivatives(x1, x2)
    grad = [f - 0.5j * G for f in first]
    lap = [s + g**2 for s, g in zip(second, grad)]
    return -0.5 * HB * sum(lap), -1j * HB * kk * sum(grad), HB * kk**2


def amplitude_phase_terms(x1, x2, th):
    """Amplitude kinetic energy, phase kinetic energy, imaginary part."""
    flow = th / L - G / 2
    first, second = log_amplitude_derivatives(x1, x2)
    amp = -0.5 * HB * sum(s + f**2 for s, f in zip(second, first))
    return amp, HB * flow**2, -HB * flow * sum(first)


def second_difference(f, h):
    """Fourth-order second derivative at zero of a one-variable function."""
    return (-f(2*h) + 16*f(h) - 30*f(0.0) + 16*f(-h) - f(-2*h)) / (12 * h**2)


# --- local energy on the ring against finite differences of Psi
for x1, x2 in [(0.3, 1.5), (3.7, 2.1), (1.1, 3.2), (2.6, 0.4)]:
    lap = (second_difference(lambda t: psi(x1 + t, x2, theta), 0.01)
           + second_difference(lambda t: psi(x1, x2 + t, theta), 0.01))
    direct = -0.5 * HB * lap / psi(x1, x2, theta)
    amp, pha, ima = amplitude_phase_terms(x1, x2, theta)
    assert abs(direct - sum(gauge_terms(x1, x2, theta))) < 1e-5
    assert abs(direct - (amp + pha + 1j * ima)) < 1e-5


# --- spectra: twisted real-space grid against periodic plane waves
def antisymmetric_basis(n):
    i, j = np.triu_indices(n, 1)
    p = np.zeros((n * n, len(i)))
    col = np.arange(len(i))
    p[i * n + j, col] = np.sqrt(0.5)
    p[j * n + i, col] = -np.sqrt(0.5)
    return p


def plane_wave_levels(th, mmax=8):
    m = np.arange(-mmax, mmax + 1)
    n = len(m)
    one, up = np.eye(n), np.eye(n, k=1)
    kin = np.diag(0.5 * HB * (th / L + G * m)**2)
    single = kin - 0.5 * v_ext * (up + up.T)
    ham = (np.kron(single, one) + np.kron(one, single)
           + 0.5 * w_int * (np.kron(up, up.T) + np.kron(up.T, up)))
    p = antisymmetric_basis(n)
    return np.linalg.eigvalsh(p.T @ ham @ p)


def twisted_grid_levels(th, n=32):
    h = L / n
    coef = [-205/72, 8/5, -1/5, 8/315, -1/560]
    d2 = np.zeros((n, n), complex)
    for i in range(n):
        for s in range(-4, 5):
            wraps, site = divmod(i + s, n)
            d2[i, site] += coef[abs(s)] * np.exp(1j * th * wraps) / h**2
    x = np.arange(n) * h
    one = np.eye(n)
    ham = -0.5 * HB * (np.kron(d2, one) + np.kron(one, d2))
    ham += np.diag(potential(x[:, None], x[None, :]).ravel())
    p = antisymmetric_basis(n)
    return np.linalg.eigvalsh(p.T @ ham @ p)


pw_levels = plane_wave_levels(theta)[:4]
grid_levels = twisted_grid_levels(theta)[:4]
assert np.max(abs(pw_levels - grid_levels)) < 1e-3
assert np.max(abs(plane_wave_levels(theta + 2*np.pi)[:4] - pw_levels)) < 1e-6
assert abs(plane_wave_levels(np.pi)[0] - pw_levels[0]) > 0.1

# --- variational energy: average local energy against momentum-space sum
n_q = 64
pts = np.arange(n_q) * L / n_q
X1, X2 = np.meshgrid(pts + 0.5 * L / n_q, pts, indexing="ij")
m_fft = np.fft.fftfreq(n_q) * n_q


def quadrature_energy(th):
    w = abs(psi(X1, X2, th))**2
    w = w / w.sum()
    e = sum(gauge_terms(X1, X2, th)) + potential(X1, X2)
    mean = np.sum(w * e)
    return mean, np.sqrt(np.sum(w * (e.real - mean.real)**2))


def momentum_weights(th):
    phi = psi(X1, X2, th) * np.exp(-1j * th / L * (X1 + X2))
    c2 = abs(np.fft.fft2(phi))**2
    return c2 / c2.sum()


def rayleigh_energy(th):
    q = th / L + G * m_fft
    kin = 0.5 * HB * np.sum(momentum_weights(th)
                            * (q[:, None]**2 + q[None, :]**2))
    w = abs(psi(X1, X2, th))**2
    return kin + np.sum(w * potential(X1, X2)) / w.sum()


e_trial, spread = quadrature_energy(theta)
assert abs(e_trial.imag) < 1e-8
assert abs(e_trial.real - rayleigh_energy(theta)) < 1e-8
shift = HB * (k - G / 2)**2
assert abs(rayleigh_energy(theta) - rayleigh_energy(np.pi) - shift) < 1e-8


# --- fixed-phase problem: positive amplitude with a hard wall at x1 = x2
def hard_wall_energy(n):
    h = L / n
    lap = diags([1.0, 1.0, -2.0, 1.0, 1.0], [-(n-1), -1, 0, 1, n-1],
                shape=(n, n)) / h**2
    one = identity(n)
    x = np.arange(n) * h
    ham = (-0.5 * HB * (skron(lap, one) + skron(one, lap))
           + diags(potential(x[:, None], x[None, :]).ravel()))
    keep = np.flatnonzero(~np.eye(n, dtype=bool).ravel())
    ham = csr_matrix(ham)[keep][:, keep].tocsc()
    return eigsh(ham, k=1, sigma=-10.0, return_eigenvectors=False)[0]


e_wall = (4 * hard_wall_energy(48) - hard_wall_energy(24)) / 3
e_pi = plane_wave_levels(np.pi)[0]
assert abs(e_wall - e_pi) < 5e-3
table = []
for frac in (0.25, 0.5, 0.75, 1.0):
    th = frac * np.pi
    ground = plane_wave_levels(th)[0]
    fixed = e_pi + HB * (th / L - G / 2)**2
    trial = quadrature_energy(th)[0].real
    assert ground <= fixed + 1e-9 and fixed <= trial + 1e-9
    table.append((frac, ground, fixed, trial))

# --- one-body density matrix at displacement disp, with and without wrap phase
disp = 0.5
quarter = L / 4
n_d = 256
fine = np.arange(n_d) * L / n_d


def density_matrix(origin, keep_phase, d=disp, one_body=a, two_body=b):
    """Average of Psi(x1+d)/Psi(x1), positions stored in [origin, origin+L)."""
    y1 = origin + fine[:, None] + 0.5 * L / n_d
    y2 = fine[None, :]
    wraps = np.floor((y1 + d - origin) / L)
    old = psi(y1, y2, theta, one_body, two_body)
    new = psi(y1 + d - wraps * L, y2, theta, one_body, two_body)
    if keep_phase:
        new = new * np.exp(1j * theta * wraps)
    return np.sum(old.conj() * new) / np.sum(abs(old)**2)


n_m = momentum_weights(theta).sum(axis=1)
rho_good, rho_bad, rho_bad_shifted = {}, {}, {}
for d in (disp, quarter):
    rho_momentum = np.sum(n_m * np.exp(1j * (k + G * m_fft) * d))
    rho_good[d] = density_matrix(0.0, True, d)
    rho_bad[d] = density_matrix(0.0, False, d)
    rho_bad_shifted[d] = density_matrix(L / 2, False, d)
    assert abs(rho_good[d] - rho_momentum) < 1e-8
    assert abs(density_matrix(L / 2, True, d) - rho_momentum) < 1e-8
    assert abs(rho_bad[d] - rho_momentum) > 0.01
    assert abs(rho_bad_shifted[d] - rho_momentum) > 0.01
    # edge dependence per unit one-body parameter, weak-Jastrow limit, b = 0
    tiny = 1e-3
    slope = (density_matrix(0.0, False, d, tiny, 0.0)
             - density_matrix(L / 2, False, d, tiny, 0.0)) / tiny
    law = (-np.exp(1j * (k - G / 2) * d) * (1 - np.exp(-1j * theta))
           * 2 / np.pi * np.cos(G * d) * np.sin(G * d / 2))
    assert abs(slope - law) < 1e-3
assert abs(rho_bad[disp] - rho_bad_shifted[disp]) > 0.01

# --- short Metropolis run with folded positions and winding counters
walkers, burn, steps, width = 2000, 200, 600, 1.5
x = rng.uniform(0, L, (2, walkers))
wind = np.zeros((2, walkers))
crossings = 0
e_sum = np.zeros(walkers)
rho_sum = np.zeros(walkers, complex)
weight = abs(psi(x[0], x[1], theta))**2
for step in range(burn + steps):
    trial_x = x + rng.uniform(-width, width, x.shape)
    new_weight = abs(psi(trial_x[0], trial_x[1], theta))**2
    accept = rng.random(walkers) * weight < new_weight
    x = np.where(accept, trial_x, x)
    weight = np.where(accept, new_weight, weight)
    cells = np.floor(x / L)
    x = x - cells * L
    wind += cells
    crossings += int(abs(cells).sum())
    if step >= burn:
        amp, pha, _ = amplitude_phase_terms(x[0], x[1], theta)
        e_sum += amp + pha + potential(x[0], x[1])
        rho_sum += psi(x[0] + disp, x[1], theta) / psi(x[0], x[1], theta)
e_mc = e_sum.mean() / steps
e_err = e_sum.std(ddof=1) / steps / np.sqrt(walkers)
rho_mc = rho_sum.mean() / steps
rho_err = [part.std(ddof=1) / steps / np.sqrt(walkers)
           for part in (rho_sum.real, rho_sum.imag)]
assert abs(e_mc - e_trial.real) < 5 * e_err
assert abs(rho_mc.real - rho_good[disp].real) < 6 * rho_err[0]
assert abs(rho_mc.imag - rho_good[disp].imag) < 6 * rho_err[1]
unfolded = x + wind * L
lhs = psi(unfolded[0], unfolded[1], theta)
rhs = np.exp(1j * theta * wind.sum(axis=0)) * psi(x[0], x[1], theta)
assert np.max(abs(lhs - rhs)) < 1e-9 and crossings > 0

# --- three electrons in a skew three-dimensional cell, Slater-Jastrow form
cell = np.array([[4.0, 0.0, 0.0], [1.0, 3.5, 0.0], [0.5, 0.8, 5.0]])
recip = 2 * np.pi * np.linalg.inv(cell).T
twist = np.array([0.7, -1.9, 2.6])
kvec = twist @ recip / (2 * np.pi)
gvecs = np.vstack([np.zeros(3), recip, -recip])
coefs = rng.normal(size=(3, 7)) + 1j * rng.normal(size=(3, 7))
jc = 0.2


def slater(r, shift_k):
    return np.exp(1j * r @ (gvecs + shift_k).T) @ coefs.T


def psi3(r):
    jas = -jc * sum(np.cos(recip @ (r[i] - r[j])).sum()
                    for i in range(3) for j in range(i))
    return np.linalg.det(slater(r, kvec)) * np.exp(jas)


def kinetic3(r):
    """Kinetic local energy from periodic orbitals, Jastrow and k."""
    waves = np.exp(1j * r @ gvecs.T)
    inverse = np.linalg.inv(waves @ coefs.T)
    total = 0.0
    for i in range(3):
        grad_d = np.array([(1j * gvecs[:, c] * waves[i]) @ coefs.T
                           @ inverse[:, i] for c in range(3)])
        lap_d = (-(gvecs**2).sum(1) * waves[i]) @ coefs.T @ inverse[:, i]
        grad_j, lap_j = np.zeros(3), 0.0
        for j in range(3):
            if j != i:
                ang = recip @ (r[i] - r[j])
                grad_j += jc * np.sin(ang) @ recip
                lap_j += jc * np.cos(ang) @ (recip**2).sum(1)
        total += (lap_d + 2 * grad_j @ grad_d + lap_j + grad_j @ grad_j
                  + 2j * kvec @ (grad_d + grad_j) - kvec @ kvec)
    return -0.5 * HB * total


r3 = np.array([[0.4, 0.7, 1.1], [2.3, 1.9, 3.0], [3.1, 0.5, 4.2]])
lap3 = 0.0
for i in range(3):
    for c in range(3):
        unit = np.zeros((3, 3))
        unit[i, c] = 1.0
        lap3 += second_difference(lambda t: psi3(r3 + t * unit), 0.005)
direct3 = -0.5 * HB * lap3 / psi3(r3)
formula3 = kinetic3(r3)
assert abs(direct3 - formula3) < 1e-4 * max(1.0, abs(direct3))
for c in range(3):
    moved = r3.copy()
    moved[1] += cell[c]
    assert abs(psi3(moved) / psi3(r3) - np.exp(1j * twist[c])) < 1e-9

# folding one electron: Slater row, inverse column, ratio with the old inverse
n_wrap = np.array([1, -2, 1])
phase3 = np.exp(1j * twist @ n_wrap)
folded = r3.copy()
folded[0] -= n_wrap @ cell
old_inv = np.linalg.inv(slater(r3, kvec))
new_inv = np.linalg.inv(slater(folded, kvec))
expected = old_inv.copy()
expected[:, 0] *= phase3
assert np.allclose(new_inv, expected, atol=1e-9)
assert np.allclose(slater(folded, kvec)[0] * phase3, slater(r3, kvec)[0])
assert abs(kinetic3(folded) - formula3) < 1e-7 * max(1.0, abs(formula3))
moved = r3.copy()
moved[0] += [0.3, -0.2, 0.4]
true_ratio = (np.linalg.det(slater(moved, kvec))
              / np.linalg.det(slater(r3, kvec)))
moved[0] -= n_wrap @ cell
raw_ratio = slater(moved, kvec)[0] @ old_inv[:, 0]
assert abs(raw_ratio * phase3 - true_ratio) < 1e-9 * max(1, abs(true_ratio))

# --- one move across the cell edge, for the worked example
x_old, x_out, x_other = 3.8, 4.3, 1.5
x_in = x_out - L
ratio_out = psi(x_out, x_other, theta) / psi(x_old, x_other, theta)
ratio_in = psi(x_in, x_other, theta) / psi(x_old, x_other, theta)
assert abs(ratio_out - np.exp(1j * theta) * ratio_in) < 1e-12
t_lap, t_cross, t_k = gauge_terms(x_in, x_other, theta)
amp, pha, ima = amplitude_phase_terms(x_in, x_other, theta)
v_here = potential(x_in, x_other)
el_in = t_lap + t_cross + t_k + v_here
el_out = sum(gauge_terms(x_out, x_other, theta)) + potential(x_out, x_other)
assert abs(el_in - el_out) < 1e-9


def show(label, value, unit="", digits=4):
    if isinstance(value, complex):
        text = f"{value.real:.{digits}f} {value.imag:+.{digits}f} i"
    else:
        text = f"{value:.{digits}f}"
    print(f"{label}: {text} {unit}".rstrip())


show("hbar^2/m", HB, "eV A^2")
show("ring length L", L, "A", 1)
show("G = 2 pi/L", G, "1/A")
show("external amplitude v_ext", v_ext, "eV", 1)
show("interaction amplitude w_int", w_int, "eV", 1)
print(f"Jastrow a, b: {a}, {b}")
show("twist theta", theta, "rad")
show("k = theta/L", k, "1/A")
show("phase gradient k - G/2", k - G / 2, "1/A")
print(f"move x1: {x_old} -> {x_out} A, folded {x_in:.1f} A; x2 = {x_other} A")
show("Psi ratio, unfolded", complex(ratio_out))
show("Psi ratio, folded, no phase", complex(ratio_in))
show("wrap phase exp(i theta)", complex(np.exp(1j * theta)))
show("EL term -1/2 sum Phi''/Phi", complex(t_lap), "eV")
show("EL term -i k sum Phi'/Phi", complex(t_cross), "eV")
show("EL term sum k^2/2", t_k, "eV")
show("EL potential", v_here, "eV")
show("EL total, folded", complex(el_in), "eV")
show("EL total, unfolded", complex(el_out), "eV")
show("EL amplitude kinetic part", amp, "eV")
show("EL phase kinetic part", pha, "eV")
show("EL imaginary part by flow formula", ima, "eV")
for i in range(4):
    print(f"level {i}: twisted grid {grid_levels[i]:.5f} eV, "
          f"periodic (p+k)^2/2 {pw_levels[i]:.5f} eV")
show("trial energy, quadrature", e_trial.real, "eV")
show("trial energy, quadrature", e_trial.real / HARTREE, "hartree", 5)
show("spread of Re EL", spread, "eV")
print(f"Monte Carlo: {walkers} walkers, {steps} steps after {burn}")
print(f"Monte Carlo energy: {e_mc:.4f} +/- {e_err:.4f} eV")
print(f"edge crossings in the run: {crossings}")
for frac, ground, fixed, trial in table:
    print(f"theta/pi {frac:.2f}: ground {ground:.4f}, "
          f"fixed-phase {fixed:.4f}, trial {trial:.4f} eV")
show("hard-wall amplitude energy", e_wall, "eV")
for d in (disp, quarter):
    show(f"rho({d} A) with wrap phase", complex(rho_good[d]))
    show(f"rho({d} A) phase dropped, edge at 0", complex(rho_bad[d]))
    show(f"rho({d} A) phase dropped, edge at L/2",
         complex(rho_bad_shifted[d]))
show(f"rho({disp} A) Monte Carlo", complex(rho_mc))
print(f"rho Monte Carlo errors: {rho_err[0]:.4f}, {rho_err[1]:.4f}")
show("3D kinetic EL, differences of Psi", complex(direct3), "eV")
show("3D kinetic EL, periodic formula", complex(formula3), "eV")
print("all good")
```

It prints:

```
hbar^2/m: 7.6200 eV A^2
ring length L: 4.0 A
G = 2 pi/L: 1.5708 1/A
external amplitude v_ext: 3.0 eV
interaction amplitude w_int: 1.0 eV
Jastrow a, b: 0.2, -0.05
twist theta: 1.5708 rad
k = theta/L: 0.3927 1/A
phase gradient k - G/2: -0.3927 1/A
move x1: 3.8 -> 4.3 A, folded 0.3 A; x2 = 1.5 A
Psi ratio, unfolded: 0.7832 -0.1558 i
Psi ratio, folded, no phase: -0.1558 -0.7832 i
wrap phase exp(i theta): 0.0000 +1.0000 i
EL term -1/2 sum Phi''/Phi: 9.4704 -2.1830 i eV
EL term -i k sum Phi'/Phi: -4.7004 +1.0915 i eV
EL term sum k^2/2: 1.1751 eV
EL potential: -0.8607 eV
EL total, folded: 5.0844 -1.0915 i eV
EL total, unfolded: 5.0844 -1.0915 i eV
EL amplitude kinetic part: 4.7700 eV
EL phase kinetic part: 1.1751 eV
EL imaginary part by flow formula: -1.0915 eV
level 0: twisted grid 5.12613 eV, periodic (p+k)^2/2 5.12613 eV
level 1: twisted grid 14.32261 eV, periodic (p+k)^2/2 14.32261 eV
level 2: twisted grid 20.33951 eV, periodic (p+k)^2/2 20.33951 eV
level 3: twisted grid 28.79399 eV, periodic (p+k)^2/2 28.79399 eV
trial energy, quadrature: 5.1619 eV
trial energy, quadrature: 0.18970 hartree
spread of Re EL: 0.7197 eV
Monte Carlo: 2000 walkers, 600 steps after 200
Monte Carlo energy: 5.1628 +/- 0.0011 eV
edge crossings in the run: 387861
theta/pi 0.25: ground 6.5709, fixed-phase 6.6102, trial 6.6308 eV
theta/pi 0.50: ground 5.1261, fixed-phase 5.1413, trial 5.1619 eV
theta/pi 0.75: ground 4.2564, fixed-phase 4.2600, trial 4.2806 eV
theta/pi 1.00: ground 3.9662, fixed-phase 3.9662, trial 3.9868 eV
hard-wall amplitude energy: 3.9662 eV
rho(0.5 A) with wrap phase: 0.9010 -0.1792 i
rho(0.5 A) phase dropped, edge at 0: 0.7477 -0.2817 i
rho(0.5 A) phase dropped, edge at L/2: 0.7858 -0.2562 i
rho(1.0 A) with wrap phase: 0.6407 -0.2654 i
rho(1.0 A) phase dropped, edge at 0: 0.4171 -0.3580 i
rho(1.0 A) phase dropped, edge at L/2: 0.4168 -0.3581 i
rho(0.5 A) Monte Carlo: 0.9001 -0.1790 i
rho Monte Carlo errors: 0.0005, 0.0001
3D kinetic EL, differences of Psi: 52.4666 +6.2466 i eV
3D kinetic EL, periodic formula: 52.4666 +6.2466 i eV
all good
```
